# Silicon dioxide thickness from the Si 2p intensity ratio: test program

```python
# Result under test: d = lam*cos(theta)*log(1 + R/Rinf)
# d: thickness of a uniform SiO2 film on Si; theta: emission angle from normal
# R: oxide/substrate Si 2p area ratio; Rinf: ratio from thick oxide and clean Si
# lam: attenuation length in oxide, equal for both lines; lengths are in nm.
# Example parameters are rough typical values, not measured results.
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.optimize import brentq

lam_ox, lam_si = 3.4, 2.9
theta_deg = 35.0
ratio_measured, ratio_reference = 1.0, 0.9
density_si, density_ox = 2.33, 2.20          # g/cm3
molar_si, molar_ox = 28.09, 60.08            # g/mol
n_si = density_si / molar_si * N_A * 1e-21  # Si atoms per nm3
n_ox = density_ox / molar_ox * N_A * 1e-21
cosine = np.cos(np.radians(theta_deg))
L = lam_ox * cosine
ratio_equal_yield = n_ox * lam_ox / (n_si * lam_si)
yield_ratio = ratio_reference / ratio_equal_yield


def thickness(ratio, reference=ratio_reference, lam=lam_ox, cos_angle=cosine):
    return lam * cos_angle * np.log1p(ratio / reference)


def line_areas(d, cos_angle=cosine, lam_sub=lam_ox, cap_depth=0.0):
    """Integrate emission over depth; cap_depth is in attenuation lengths."""
    cap = np.exp(-cap_depth / cos_angle)
    oxide = quad(lambda z: yield_ratio * n_ox
                 * np.exp(-z / (lam_ox * cos_angle)), 0, d)[0]
    substrate = quad(lambda z: n_si * np.exp(-d / (lam_sub * cos_angle)
                     - z / (lam_si * cos_angle)), 0, 40 * lam_si)[0]
    return cap * oxide, cap * substrate


def area_ratio(d, **options):
    oxide, substrate = line_areas(d, **options)
    return oxide / substrate


d = thickness(ratio_measured)

# Reference ratio from two separate samples, then numerical inversion.
reference_integral = line_areas(40 * lam_ox)[0] / line_areas(0.0)[1]
assert abs(reference_integral - ratio_reference) < 1e-6
d_root = brentq(lambda x: area_ratio(x) - ratio_measured, 0.01, 10.0)
assert abs(d_root - d) < 1e-6
angles = [0.0, 35.0, 60.0]
angle_ratios = []
for angle in angles:
    c = np.cos(np.radians(angle))
    r = area_ratio(d, cos_angle=c)
    angle_ratios.append(r)
    assert abs(thickness(r, cos_angle=c) - d) < 1e-6
assert abs(area_ratio(d, cap_depth=0.3) - ratio_measured) < 1e-6

# Thin-film limit and sensitivity, from integrated areas and root finding.
thin = 0.01
thin_linear = L * area_ratio(thin) / ratio_reference
assert abs(thin_linear / thin - 1) < 0.003
step = 1e-3
root_up = brentq(lambda x: area_ratio(x) - np.exp(step), 0.01, 10)
root_down = brentq(lambda x: area_ratio(x) - np.exp(-step), 0.01, 10)
sensitivity = L * (1 - np.exp(-d / L))
assert abs((root_up - root_down) / (2 * step) - sensitivity) < 1e-4

# Unequal attenuation lengths in the oxide.
photon, bind_si, bind_ox = 1487.0, 99.0, 103.0  # eV, rough
energy_si, energy_ox = photon - bind_si, photon - bind_ox
energy_power = 0.75                              # rough scaling of lam
epsilon = (energy_si / energy_ox) ** energy_power - 1
bias_energy = thickness(area_ratio(d, lam_sub=lam_ox * (1 + epsilon))) - d
bias_ten = thickness(area_ratio(d, lam_sub=1.1 * lam_ox)) - d
assert abs(bias_energy / (-epsilon * d * (1 - np.exp(-d / L))) - 1) < 0.01
assert bias_ten < -0.05


def absorption_depths(count, imfp, transport, rng):
    """Follow detected electrons backwards to their inelastic end points."""
    free_path = 1 / (1 / imfp + 1 / transport)
    albedo = free_path / transport
    z, mu = np.zeros(count), np.full(count, cosine)
    ends = []
    while z.size:
        z = z + mu * rng.exponential(free_path, z.size)
        z = z[z > 0]
        scattered = rng.random(z.size) < albedo
        ends.append(z[~scattered])
        z = z[scattered]
        mu = rng.uniform(-1, 1, z.size)
    return np.concatenate(ends)


# Random paths without elastic scattering test the exponential law.
rng = np.random.default_rng(12345)
count = 1000000
ends = absorption_depths(count, lam_ox, np.inf, rng)
ratio_paths = np.sum(ends < d) / np.sum(ends >= d)
d_paths = thickness(ratio_paths, reference=1.0)
assert abs(d_paths / d - 1) < 0.007  # about five statistical errors

# With elastic scattering, find the effective attenuation length.
imfp, transport = 3.8, 22.0                     # nm, rough
ends = absorption_depths(count, imfp, transport, rng)
ratio_elastic = np.sum(ends < d) / np.sum(ends >= d)
log_elastic = np.log1p(ratio_elastic)
lam_effective = d / (cosine * log_elastic)
lam_error = lam_effective * np.sqrt(ratio_elastic / ends.size) / log_elastic
bias_elastic = thickness(ratio_elastic, reference=1.0, lam=imfp) - d
free_path = 1 / (1 / imfp + 1 / transport)
assert free_path < lam_effective < imfp

# Check the random walk against the half-space integral equation for H(mu).
albedo = free_path / transport
nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2
H = np.ones(40)
for _ in range(200):
    kernel = nodes * H * weights / (nodes[:, None] + nodes)
    H = 1 / (np.sqrt(1 - albedo) + albedo / 2 * kernel.sum(axis=1))
H_exit = 1 / (np.sqrt(1 - albedo) + albedo / 2
              * np.sum(nodes * H * weights / (cosine + nodes)))
assert abs(ends.size / count - H_exit * np.sqrt(1 - albedo)) < 0.001

# Reference ratio calculated with equal yields instead of taken from samples.
d_equal_yield = thickness(ratio_measured, reference=ratio_equal_yield)
bias_reference = d_equal_yield - d

# Two equal areas of different thickness.
delta = 0.5
low, high = line_areas(d - delta), line_areas(d + delta)
bias_uneven = thickness((low[0] + high[0]) / (low[1] + high[1])) - d
assert abs(bias_uneven + L * np.log(np.cosh(delta / L))) < 1e-6

# Finite acceptance cone, averaged over solid angle.
cone_deg = 10.0
alpha = (np.arange(100) + 0.5) * np.radians(cone_deg) / 100
phi = (np.arange(120) + 0.5) * 2 * np.pi / 120
cos_cone = (cosine * np.cos(alpha)[:, None] + np.sqrt(1 - cosine**2)
            * np.sin(alpha)[:, None] * np.cos(phi))
survival = np.average(np.exp(-d / (lam_ox * cos_cone)).mean(axis=1),
                      weights=np.sin(alpha))
bias_cone = thickness((1 - survival) / survival, reference=1.0) - d

# Interface suboxide counted in neither line.
suboxide = 0.2
ratio_suboxide = line_areas(d)[0] / line_areas(d + suboxide)[1]
bias_suboxide = thickness(ratio_suboxide) - d
assert abs(bias_suboxide / (suboxide * (1 - np.exp(-d / L))) - 1) < 0.03
bias_ratio = thickness(1.1 * ratio_measured) - d
biases = [bias_energy, bias_ten, bias_elastic, bias_uneven,
          bias_cone, bias_suboxide, bias_ratio]
assert abs(bias_reference) > max(abs(x) for x in biases)

print("INPUTS (rough typical or chosen)")
print(f"lambda in oxide = {lam_ox:.1f} nm")
print(f"lambda in silicon = {lam_si:.1f} nm")
print(f"emission angle = {theta_deg:.0f} degrees")
print(f"measured-type ratio R, chosen = {ratio_measured:.2f}")
print(f"reference ratio Rinf = {ratio_reference:.2f}")
print(f"mass density Si = {density_si:.2f} g/cm3")
print(f"mass density SiO2 = {density_ox:.2f} g/cm3")
print(f"molar masses Si, SiO2 = {molar_si:.2f}, {molar_ox:.2f} g/mol")
print("WORKED RESULT")
print(f"cos(theta) = {cosine:.4f}")
print(f"L = lambda cos(theta) = {L:.3f} nm")
print(f"R/Rinf = {ratio_measured / ratio_reference:.4f}")
print(f"ln(1 + R/Rinf) = {np.log1p(ratio_measured / ratio_reference):.4f}")
print(f"thickness d = {d:.3f} nm = {10 * d:.2f} angstrom")
print(f"thickness by depth integral and root = {d_root:.3f} nm")
print(f"thickness from random straight paths = {d_paths:.3f} nm")
print(f"linear thin-film estimate = {L * ratio_measured / ratio_reference:.3f} nm")
print(f"sensitivity dd/dlnR = {sensitivity:.3f} nm")
for angle, r in zip(angles, angle_ratios):
    print(f"predicted R at {angle:.0f} degrees = {r:.3f}")
print("REFERENCE RATIO")
print(f"Si density in Si = {n_si:.2f} nm^-3")
print(f"Si density in SiO2 = {n_ox:.2f} nm^-3")
print(f"density ratio oxide/Si = {n_ox / n_si:.3f}")
print(f"Rinf with equal yields = {ratio_equal_yield:.3f}")
print(f"yield ratio needed for chosen Rinf = {yield_ratio:.2f}")
print(f"thickness with equal-yield Rinf = {d_equal_yield:.3f} nm")
print("NEGLECTED EFFECTS: apparent minus true thickness")
print(f"photon energy, rough = {photon:.0f} eV")
print(f"binding energies Si, oxide, rough = {bind_si:.0f}, {bind_ox:.0f} eV")
print(f"kinetic energies Si, oxide = {energy_si:.0f}, {energy_ox:.0f} eV")
print(f"assumed power of energy in lambda = {energy_power:.2f}")
print(f"relative lambda difference = {100 * epsilon:.2f} percent")
print(f"shift from line energy difference = {bias_energy:+.4f} nm")
print(f"shift if substrate lambda is 10 percent longer = {bias_ten:+.3f} nm")
print(f"inelastic mean free path, rough = {imfp:.1f} nm")
print(f"transport mean free path, rough = {transport:.0f} nm")
print(f"effective lambda with elastic scattering = {lam_effective:.2f} nm")
print(f"statistical error of effective lambda = {lam_error:.3f} nm")
print(f"shift if inelastic path is used as lambda = {bias_elastic:+.2f} nm")
print(f"shift from equal-yield Rinf = {bias_reference:+.3f} nm")
print(f"uneven film, half-areas at d +/- {delta:.1f} nm: {bias_uneven:+.3f} nm")
print(f"acceptance cone half-angle {cone_deg:.0f} degrees: {bias_cone:+.3f} nm")
print(f"uncounted suboxide of {suboxide:.1f} nm: {bias_suboxide:+.3f} nm")
print(f"ratio R too high by 10 percent: {bias_ratio:+.3f} nm")
print("all tests passed")
```

Output:

```
INPUTS (rough typical or chosen)
lambda in oxide = 3.4 nm
lambda in silicon = 2.9 nm
emission angle = 35 degrees
measured-type ratio R, chosen = 1.00
reference ratio Rinf = 0.90
mass density Si = 2.33 g/cm3
mass density SiO2 = 2.20 g/cm3
molar masses Si, SiO2 = 28.09, 60.08 g/mol
WORKED RESULT
cos(theta) = 0.8192
L = lambda cos(theta) = 2.785 nm
R/Rinf = 1.1111
ln(1 + R/Rinf) = 0.7472
thickness d = 2.081 nm = 20.81 angstrom
thickness by depth integral and root = 2.081 nm
thickness from random straight paths = 2.083 nm
linear thin-film estimate = 3.095 nm
sensitivity dd/dlnR = 1.466 nm
predicted R at 0 degrees = 0.760
predicted R at 35 degrees = 1.000
predicted R at 60 degrees = 2.161
REFERENCE RATIO
Si density in Si = 49.95 nm^-3
Si density in SiO2 = 22.05 nm^-3
density ratio oxide/Si = 0.441
Rinf with equal yields = 0.518
yield ratio needed for chosen Rinf = 1.74
thickness with equal-yield Rinf = 2.996 nm
NEGLECTED EFFECTS: apparent minus true thickness
photon energy, rough = 1487 eV
binding energies Si, oxide, rough = 99, 103 eV
kinetic energies Si, oxide = 1388, 1384 eV
assumed power of energy in lambda = 0.75
relative lambda difference = 0.22 percent
shift from line energy difference = -0.0024 nm
shift if substrate lambda is 10 percent longer = -0.098 nm
inelastic mean free path, rough = 3.8 nm
transport mean free path, rough = 22 nm
effective lambda with elastic scattering = 3.43 nm
statistical error of effective lambda = 0.005 nm
shift if inelastic path is used as lambda = +0.22 nm
shift from equal-yield Rinf = +0.915 nm
uneven film, half-areas at d +/- 0.5 nm: -0.045 nm
acceptance cone half-angle 10 degrees: +0.021 nm
uncounted suboxide of 0.2 nm: +0.107 nm
ratio R too high by 10 percent: +0.143 nm
all tests passed
```
